# Ring-shaped valence band and its van Hove singularity

A valence band whose maximum lies on a ring in the plane of wave vectors has a density of states that diverges at the band edge. The divergence is derived below for a quartic model of the upper valence band of a III–VI monolayer. The Rashba-split lower band, which also has its extremum on a ring, is then treated in the same way. The two bands behave differently at the energy of the Γ point.

## Premises and conventions

1. The layer is two-dimensional, with wave vector $\mathbf k=(k_x,k_y)$ and $k=|\mathbf k|$ measured from Γ. Densities are per unit area.
2. The layer has a threefold axis and time-reversal symmetry. Spin–orbit coupling is left out of the quartic model, so each level holds two spin states.
3. Apart from spin, the band is nondegenerate at Γ, and its energy is expanded in powers of $k_x$ and $k_y$ up to fourth order. The truncated expansion defines the model at every $k$ used below.
4. $E$ is the electron energy, with $E=0$ at Γ. A hole is an empty electron state.
5. Occupations are those of zero temperature.

## The form of the band

Write the expansion in terms of $k_\pm=k_x\pm i k_y$. A general term is $k_+^{m}k_-^{n}$ with $m+n\le 4$. A rotation by $2\pi/3$ multiplies it by $e^{2\pi i(m-n)/3}$, so the threefold axis requires $m-n$ to be a multiple of 3.

Without spin–orbit coupling, time reversal gives $E(-\mathbf k)=E(\mathbf k)$, so $m+n$ is even. Then $m-n$ is even too, and hence a multiple of 6. Since $|m-n|\le m+n\le4$, the remaining possibility is $m=n$. The terms that survive are powers of $k_+k_-=k^2$, and the band is isotropic to this order.

Choose the signs that make Γ a local minimum and bend the band down at larger $k$:

$$E(k)=A_2k^2-A_4k^4,\qquad A_2>0,\quad A_4>0 .$$

## The ring of maxima

Completing the square in $k^2$ gives

$$E(k)=E_0-A_4\,(k^2-k_0^2)^2,\qquad k_0=\sqrt{\frac{A_2}{2A_4}},\qquad E_0=\frac{A_2^2}{4A_4}.$$

To check this, expand the square: the term in $k^2$ is $2A_4k_0^2k^2=A_2k^2$, and the constant is $E_0-A_4k_0^4=0$. The squared term is nonnegative and vanishes at $k=k_0$. The maximum $E_0$ is therefore reached at every point of a circle of radius $k_0$.

The second radial derivative on the circle is

$$\left.\frac{d^2E}{dk^2}\right|_{k_0}=2A_2-12A_4k_0^2=-4A_2 .$$

Define the radial hole mass $m_r$ by setting this derivative equal to $-\hbar^2/m_r$. Then $m_r=\hbar^2/(4A_2)$. Along the circle the energy does not change, so the band disperses in one direction out of two.

## Density of states

The density of states per spin is

$$g(E)=\int\frac{d^2k}{(2\pi)^2}\,\delta\bigl(E-E(k)\bigr).$$

Use $u=k^2$ as the variable. For an isotropic integrand, $d^2k=2\pi k\,dk=\pi\,du$, so that

$$g(E)=\frac1{4\pi}\int_0^\infty du\;\delta\bigl(E-E_0+A_4(u-u_0)^2\bigr),\qquad u_0=k_0^2 .$$

Let $\varepsilon=E_0-E$ be the depth below the band edge. For $\varepsilon<0$ the argument of the delta function has no zero, and $g=0$. For $\varepsilon>0$ the zeros are

$$u_\pm=u_0\pm\sqrt{\varepsilon/A_4}.$$

At each zero the argument has a slope of magnitude

$$2A_4|u_\pm-u_0|=2\sqrt{A_4\varepsilon}.$$

Each zero inside the integration range thus contributes the same amount,

$$g_1=\frac1{4\pi}\,\frac1{2\sqrt{A_4\varepsilon}}=\frac1{8\pi\sqrt{A_4\varepsilon}} .$$

The number of contributing zeros depends on the sign of $u_-$. Because $E_0/A_4=u_0^2$, the condition $u_->0$ means $\varepsilon<E_0$, which is $E>0$. The two cases are:

- For $0<E<E_0$, both zeros count. The constant-energy contour consists of two circles, with radii $\sqrt{u_-}$ and $\sqrt{u_+}$.
- For $E<0$, the zero $u_-$ is negative and lies outside the range. One circle, of radius $\sqrt{u_+}$, remains.

Therefore

$$\boxed{\,g(E)=\begin{cases}\dfrac{1}{4\pi\sqrt{A_4(E_0-E)}}, & 0<E<E_0,\\ \dfrac{1}{8\pi\sqrt{A_4(E_0-E)}}, & E<0,\end{cases}\qquad\text{per spin.}}$$

At the upper edge $g$ diverges as $(E_0-E)^{-1/2}$. This is the van Hove singularity of the ring. For comparison, a parabolic maximum $E=-Bk^2$ with $B>0$ gives, by the same change of variable, the constant $1/(4\pi B)$ below its edge. Spreading the maximum over a circle replaces that finite step by an inverse square root, the edge law of a one-dimensional band.

## The step at the Γ-point energy

Since $\sqrt{A_4E_0}=A_2/2$, the limits on the two sides of $E=0$ are

$$g(0^+)=\frac1{2\pi A_2},\qquad g(0^-)=\frac1{4\pi A_2}.$$

The density of states halves discontinuously when $E$ falls below the Γ-point energy. The part that is lost belongs to the inner circle. Its value, $1/(4\pi A_2)$, is the density of states per spin of a parabolic minimum $E=A_2k^2$, which is the form of the band near Γ.

## Filling the ring with holes

Integrate $g$ from the edge down to depth $\varepsilon_F\le E_0$ and multiply by 2 for spin. The hole density is

$$p=2\int_0^{\varepsilon_F}\frac{d\varepsilon}{4\pi\sqrt{A_4\varepsilon}}=\frac1\pi\sqrt{\frac{\varepsilon_F}{A_4}} .$$

The singularity is integrable, and the Fermi depth grows as the square of the density:

$$\varepsilon_F=\pi^2A_4\,p^2 .$$

The holes occupy an annulus whose boundaries follow from $u_\pm$:

$$k_\pm^2=k_0^2\pm\pi p .$$

The inner boundary shrinks to the Γ point when

$$p=p_\Gamma=\frac{k_0^2}{\pi}.$$

At this density $\varepsilon_F=E_0$, and the Fermi level meets the step.

## The Rashba-split lower band

Consider now a planar electron model with linear spin splitting,

$$H=bk^2+\alpha\,(\sigma_xk_y-\sigma_yk_x),\qquad b=\frac{\hbar^2}{2m}>0,\quad \alpha>0,$$

where $\sigma_x$ and $\sigma_y$ are Pauli matrices. They anticommute and each squares to one, so the square of the bracket is $k^2$ and its eigenvalues are $\pm k$. The bands are $E_\pm=bk^2\pm\alpha k$, or

$$E_\pm=b(k\pm k_R)^2-E_R,\qquad k_R=\frac{\alpha}{2b},\qquad E_R=\frac{\alpha^2}{4b}.$$

The lower band $E_-$ has its minimum $-E_R$ on a circle of radius $k_R$. Here each level at given $\mathbf k$ holds one state. Let $\varepsilon=E+E_R$ now be the height above the minimum, and set $q=\sqrt{\varepsilon/b}$.

For an isotropic band, the delta function in the variable $k$ gives

$$g=\frac1{2\pi}\sum_i\frac{k_i}{|dE/dk|_{k_i}},$$

where the sum runs over the radii $k_i$ of the contours. In the lower band $|dE/dk|=2bq$ on each contour.

For $0<\varepsilon<E_R$ the radii are $k_R\pm q$, and the contributions are $(k_R\pm q)/(4\pi bq)$. Their sum is

$$g_-=\frac{k_R}{2\pi bq}=\frac{k_R}{2\pi\sqrt{b\varepsilon}} .$$

For $\varepsilon>E_R$ the outer circle alone remains in the lower band:

$$g_-=\frac1{4\pi b}\left(1+\frac{k_R}{q}\right).$$

At $\varepsilon=E_R$ one has $q=k_R$, and both expressions equal $1/(2\pi b)$. The lower Rashba band has the same inverse-square-root singularity at its edge, but no step at the Γ-point energy.

The inner circle explains the difference. Its contribution is proportional to its radius divided by the slope of the band. In the Rashba band the slope tends to the finite value $\alpha$ at Γ, so the contribution goes to zero with the radius. In the quartic band the slope near Γ is $2A_2k$, so the ratio tends to $1/(2A_2)$, and this finite part disappears at once.

## Two bands with equal rings

Give both bands the same ring radius $\kappa=k_0=k_R$ and the same energy distance $\Delta=E_0=E_R$ between ring and Γ point. Solving for the coefficients gives

$$A_4=\frac{\Delta}{\kappa^4},\qquad A_2=\frac{2\Delta}{\kappa^2},\qquad b=\frac{\Delta}{\kappa^2},\qquad \alpha=\frac{2\Delta}{\kappa}.$$

Let $G$ be the density of states with all spin states of the band included, that is $2g$ for the quartic band and $g_-$ for the Rashba band. For $0<\varepsilon<\Delta$ the two results coincide:

$$G(\varepsilon)=\frac{\kappa^2}{2\pi\sqrt{\Delta\,\varepsilon}} .$$

For $\varepsilon>\Delta$ they differ:

$$G_{\rm quartic}=\frac{\kappa^2}{4\pi\sqrt{\Delta\,\varepsilon}},\qquad G_{\rm Rashba}=\frac{\kappa^2}{4\pi\Delta}\left(1+\sqrt{\frac{\Delta}{\varepsilon}}\right).$$

Let $n$ be the carrier density, of holes in the first band and of electrons in the second. Integrating the common $G$ gives, for $n\le n_\Gamma$,

$$\varepsilon_F=\Delta\left(\frac{n}{n_\Gamma}\right)^2,\qquad n_\Gamma=\frac{\kappa^2}{\pi}.$$

With $s=n/n_\Gamma$, the Fermi radii are $\kappa\sqrt{1\pm s}$ in the quartic band and $\kappa(1\pm s)$ in the Rashba band.

## Numerical illustration

Take the planar Rashba band as a model of the split lower band of BiTeI, and compare it with a quartic valence band that has an equal ring. The ring radius $\kappa$ = 0.5 nm⁻¹ and the energy distance $\Delta$ = 100 meV are assumed, so the results belong to the models. The carrier density is set to $n$ = 4 × 10¹² cm⁻² in each band.

The coefficients of the Rashba band are $\alpha$ = 0.400 eV nm and $m$ = 0.0952 electron masses. The quartic band has a radial hole mass of 0.0238 electron masses. This is a quarter of $m$, since $m_r=\hbar^2\kappa^2/(8\Delta)$ and $m=\hbar^2\kappa^2/(2\Delta)$.

The density at which the Fermi level reaches the Γ-point energy is $n_\Gamma$ = 7.96 × 10¹² cm⁻² in both models. The chosen density is smaller, and the Fermi level lies $\varepsilon_F$ = 25.3 meV inside either band. The Fermi radii and the densities of states are as follows.

| Quantity | Quartic valence band | Rashba lower band |
|---|---|---|
| Inner Fermi radius (nm⁻¹) | 0.353 | 0.249 |
| Outer Fermi radius (nm⁻¹) | 0.613 | 0.751 |
| $G$ at $\varepsilon_F$ (eV⁻¹ nm⁻²) | 0.792 | 0.792 |
| $G$ for $\varepsilon\to\Delta$ from the ring side (eV⁻¹ nm⁻²) | 0.398 | 0.398 |
| $G$ for $\varepsilon\to\Delta$ from the far side (eV⁻¹ nm⁻²) | 0.199 | 0.398 |

The densities of states agree up to the Γ-point energy. There the quartic value drops by half, while the value of the lower Rashba band passes through unchanged.